**First-order ellipsometric response of an ultrathin film**

The program tests the law rho = rho0 + G·J + O(d²), with J = d(ef−ea)(ef−es)/ef. Here rho = r_p/r_s, d is the film thickness, and ea, ef and es are the permittivities of ambient, film and substrate; G contains no film property. An exact field-matching solver, checked against the Airy formula, supplies the derivatives and scalings that are compared with the derived formulas, including at the Brewster angle and for absorbing media. Further assertions cover the loss of rank in multi-angle data for lossless media, the recovery of ef with an absorbing substrate or a second ambient, the additivity of thin layers, and different absorbing films with the same exact rho. For a 2 nm oxide on silicon at 633 nm and 70°, the output shows that assumed permittivities from 2.5 to 5 fit the same Delta with thicknesses within about 10% of the true one, leaving Psi misfits below the chosen 0.02° noise. The absorbing-substrate formula fails for this example, returning 11.17 instead of 3.6, while noise-free data in two ambients return 3.599−0.061i. The last lines size neglected effects, of which a 1 nm native oxide gives the largest calculated shift of Delta, −2.8°.

## Program and output

```python
"""
Result under test: for a very thin isotropic film the ellipsometric ratio is
    rho = r_p/r_s = rho0 + G*J + O(d^2),  J = d*(ef-ea)*(ef-es)/ef,
where G depends on ambient, substrate, angle and wavelength, not on the film.
ea, ef, es: permittivities of ambient, film, substrate; d: thickness in nm.
Time factor exp(-i*omega*t); r_p is the ratio of magnetic fields;
rho = tan(Psi)*exp(-i*Delta).  A layer is (in-plane eps, normal eps, d).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

wavelength = 633.0                       # nm
q = 2 * np.pi / wavelength               # vacuum wave number, 1/nm


def csqrt(x):
    return np.sqrt(complex(x))


def reflection(pol, phi, ea, es, layers):
    """Exact reflection coefficient from continuity of tangential fields."""
    s2 = ea * np.sin(phi)**2
    p = pol == "p"
    field, partner = 1.0, csqrt(es - s2) / (es if p else 1)
    for eo, ez, d in reversed(layers):
        g = eo if p else 1
        kappa = csqrt(eo * (1 - s2 / ez)) if p else csqrt(eo - s2)
        c, s = np.cos(q * kappa * d), np.sin(q * kappa * d)
        field, partner = (c * field - 1j * g / kappa * s * partner,
                          c * partner - 1j * kappa / g * s * field)
    za = csqrt(ea - s2) / (ea if p else 1)
    return (za * field - partner) / (za * field + partner)


def rho_stack(phi, ea, es, layers):
    return (reflection("p", phi, ea, es, layers)
            / reflection("s", phi, ea, es, layers))


def rho_film(phi, ea, es, ef, d):
    return rho_stack(phi, ea, es, [(ef, ef, d)])


def film_factor(ea, es, ef):
    return (ef - ea) * (ef - es) / ef


def slope(phi, ea, es):
    """Film-independent coefficient G, 1/nm."""
    s2 = ea * np.sin(phi)**2
    wa, ws = csqrt(ea - s2), csqrt(es - s2)
    return (2j * q * wa * s2 * es * (wa + ws)**2
            / ((es - ea) * (es * wa + ea * ws)**2))


def apparent_J(phi, ea, es, ef, d):
    """J read from exact data as if the first-order law were exact."""
    change = rho_film(phi, ea, es, ef, d) - rho_stack(phi, ea, es, [])
    return change / slope(phi, ea, es)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- exact solver against the Airy formula built from Fresnel coefficients
def airy(pol, phi, ea, es, ef, d):
    s2 = ea * np.sin(phi)**2
    eps = (ea, ef, es)
    w = [csqrt(e - s2) for e in eps]
    z = [w[i] / eps[i] if pol == "p" else w[i] for i in range(3)]
    r1 = (z[0] - z[1]) / (z[0] + z[1])
    r2 = (z[1] - z[2]) / (z[1] + z[2])
    ph = np.exp(2j * q * w[1] * d)
    return (r1 + r2 * ph) / (1 + r1 * r2 * ph)


for pol in "sp":
    assert close(reflection(pol, 1.1, 1.2, 12 + 2j, [(4 + 1j, 4 + 1j, 70.)]),
                 airy(pol, 1.1, 1.2, 12 + 2j, 4 + 1j, 70.), 1e-11)

# ---- first derivatives in d, random media, against the derived formulas
rng = np.random.default_rng(4)
h = 0.003
worst = 0.0
for trial in range(40):
    phi, ea = rng.uniform(0.4, 1.35), rng.uniform(1, 2)
    es = rng.uniform(6, 18) + 1j * rng.uniform(0, 6)
    ef = rng.uniform(2.2, 5) + 1j * rng.uniform(0, 2)
    s2 = ea * np.sin(phi)**2
    log_s = 2j * q * csqrt(ea - s2) * (es - ef) / (es - ea)
    log_p = (log_s * (1 - s2 * (1 / es + 1 / ef))
             / (1 - s2 * (1 / ea + 1 / es)))
    for pol, formula in (("s", log_s), ("p", log_p)):
        bare = reflection(pol, phi, ea, es, [])
        up = reflection(pol, phi, ea, es, [(ef, ef, h)])
        down = reflection(pol, phi, ea, es, [(ef, ef, -h)])
        assert abs((up - down) / (2 * h) - bare * formula) < 1e-5 * q
    numeric = (rho_film(phi, ea, es, ef, h)
               - rho_film(phi, ea, es, ef, -h)) / (2 * h)
    derived = slope(phi, ea, es) * film_factor(ea, es, ef)
    worst = max(worst, abs(numeric / derived - 1))
    log_rho = (-2j * q * np.sqrt(ea) * np.cos(phi) * np.sin(phi)**2 * es
               * film_factor(ea, es, ef) / ((es - ea)
               * (es * np.cos(phi)**2 - ea * np.sin(phi)**2)))
    assert close(numeric, rho_stack(phi, ea, es, []) * log_rho, 1e-5)
assert worst < 1e-5

# ---- Brewster angle: rho0 vanishes but the first-order term stays finite
brewster = np.arctan(np.sqrt(15.0))
assert abs(rho_stack(brewster, 1.0, 15.0, [])) < 1e-12
numeric = (rho_film(brewster, 1., 15., 3.6, h)
           - rho_film(brewster, 1., 15., 3.6, -h)) / (2 * h)
assert close(numeric, slope(brewster, 1., 15.) * film_factor(1., 15., 3.6),
             1e-5)

# ---- what is left after first order scales as d^2
angle = np.radians(70.0)


def remainder(d):
    return abs(apparent_J(angle, 1., 15., 2.5, d)
               - d * film_factor(1., 15., 2.5))


def partner_gap(d):
    return abs(rho_film(angle, 1., 15., 2.5, d)
               - rho_film(angle, 1., 15., 6.0, d))


def log_amplitude(d):
    return np.log(abs(rho_film(angle, 1., 15., 2.5, d)
                      / rho_stack(angle, 1., 15., [])))


assert abs(remainder(0.1) / remainder(0.05) - 4) < 0.2
assert abs(partner_gap(0.1) / partner_gap(0.05) - 4) < 0.2
assert abs(log_amplitude(0.2) / log_amplitude(0.1) - 4) < 0.04

# ---- largest |J|/d for real media, found by scanning ef between ea and es
scan = np.linspace(1.0, 15.0, 140001)
values = film_factor(1.0, 15.0, scan)
assert close(-values.min(), (np.sqrt(15.0) - 1)**2, 1e-7)
assert abs(scan[values.argmin()] - np.sqrt(15.0)) < 1e-3


# ---- many angles at one wavelength: rank of the data for (ln d, real ef)
def singular_ratio(es, d, ef=2.5, step=1e-3):
    columns = [[], []]
    for deg in (60, 65, 70, 75):
        a = np.radians(deg)
        by_d = (rho_film(a, 1., es, ef, d * (1 + step))
                - rho_film(a, 1., es, ef, d * (1 - step))) / (2 * step)
        by_e = (rho_film(a, 1., es, ef + step, d)
                - rho_film(a, 1., es, ef - step, d)) / (2 * step)
        columns[0] += [by_d.real, by_d.imag]
        columns[1] += [by_e.real, by_e.imag]
    sv = np.linalg.svd(np.array(columns), compute_uv=False)
    return sv[1] / sv[0]


lossless_drop = singular_ratio(15., 0.02) / singular_ratio(15., 0.01)
absorbing_drop = (singular_ratio(-10 + 20j, 0.02)
                  / singular_ratio(-10 + 20j, 0.01))
assert abs(lossless_drop - 2) < 0.1      # rank is lost as d -> 0
assert abs(absorbing_drop - 1) < 0.1     # rank is kept


# ---- two ways out at first order
def ef_from_absorbing_substrate(J, es):
    return es.real - es.imag * J.real / J.imag


def ef_from_two_ambients(J1, J2, ea1, ea2):
    ratio = J1 / J2
    return (ea1 - ratio * ea2) / (1 - ratio)


metal = -10 + 20j
found = ef_from_absorbing_substrate(
    apparent_J(angle, 1., metal, 3.6, 1e-4), metal)
assert abs(found - 3.6) < 5e-3
found = ef_from_two_ambients(apparent_J(angle, 1., 15 + .15j, 3.6, 1e-4),
                             apparent_J(angle, 1.77, 15 + .15j, 3.6, 1e-4),
                             1., 1.77)
assert abs(found - 3.6) < 5e-3

# ---- thin layers add, also when one is uniaxial
stack = [(3.6, 3.9), (2.1, 2.1)]
es_test = 15 + 2j
up, down = [rho_stack(angle, 1., es_test, [(o, z, t) for o, z in stack])
            for t in (h, -h)]
total = sum(o + es_test / z - 1 - es_test for o, z in stack)
assert close((up - down) / (2 * h), slope(angle, 1., es_test) * total, 1e-5)


# ---- absorbing film: other thicknesses reproduce the exact rho
def matching_ef(target, d, es, start):
    e = start
    for _ in range(50):
        f = rho_film(angle, 1., es, e, d) - target
        df = (rho_film(angle, 1., es, e + 1e-5, d)
              - rho_film(angle, 1., es, e - 1e-5, d)) / 2e-5
        e = e - f / df
    return e


# ---- worked example
ea, ef, es, d = 1.0, 3.6, 15 + 0.15j, 2.0
noise_psi = 0.02


def psi_delta(rho):
    return (np.degrees(np.arctan(abs(rho))),
            np.degrees(-np.angle(rho)) % 360)


lossy = 6 + 2j
target = rho_film(angle, ea, es, lossy, d)
family = []
for factor in (0.95, 1.05):
    e = matching_ef(target, factor * d, es, lossy)
    assert abs(rho_film(angle, ea, es, e, factor * d) - target) < 1e-12
    assert e.imag > 0 and abs(e - lossy) > 0.1
    family.append((factor * d, e))

rho0 = rho_stack(angle, ea, es, [])
rho = rho_film(angle, ea, es, ef, d)
psi0, delta0 = psi_delta(rho0)
psi, delta = psi_delta(rho)
J = d * film_factor(ea, es, ef)
G = slope(angle, ea, es)
psi1, delta1 = psi_delta(rho0 + G * J)
print(f"wavelength {wavelength:.0f} nm, angle {np.degrees(angle):.0f} deg")
print(f"eps: ambient {ea}, film {ef}, substrate {es:.2f}; d = {d} nm")
print(f"J = {J:.4f} nm")
print(f"G = {G:.4e} 1/nm")
print(f"bare:  rho0 = {rho0:.5f}")
print(f"bare:  Psi {psi0:.4f} deg, Delta {delta0:.4f} deg")
print(f"exact: Psi {psi:.4f} deg, Delta {delta:.4f} deg")
print(f"first order: Psi {psi1:.4f} deg, Delta {delta1:.4f} deg")
print(f"Delta change, exact: {delta - delta0:.3f} deg")
print(f"largest relative error of slope formula: {worst:.1e}")
d_min = abs(J.real) / (np.sqrt(es.real) - np.sqrt(ea))**2
print(f"first-order lower bound on d (real es): {d_min:.4f} nm")
print(f"least sensitive film eps sqrt(ea*es): {np.sqrt(ea*es.real):.3f}")


def refit(trial_ef, true_d):
    """Thickness matching exact Delta, and the Psi misfit that remains."""
    p_true, d_true = psi_delta(rho_film(angle, ea, es, ef, true_d))
    t = brentq(lambda x: psi_delta(rho_film(angle, ea, es, trial_ef, x))[1]
               - d_true, 0.5 * true_d, 1.8 * true_d, xtol=1e-12)
    return t, psi_delta(rho_film(angle, ea, es, trial_ef, t))[0] - p_true


print("assumed film eps -> d fitted to Delta, Psi misfit:")
for trial_ef in (2.5, 3.0, 3.6, es.real / 3.6, 5.0, 6.0):
    t, miss = refit(trial_ef, d)
    print(f"  eps {trial_ef:.3f}: d {t:.4f} nm, misfit {miss:+.4f} deg")
print(f"chosen Psi noise: {noise_psi} deg")
print("Psi gap between refitted eps 2.5 and 6.0:")
for true_d in (1.0, 2.0, 5.0, 10.0):
    gap = abs(refit(2.5, true_d)[1] - refit(6.0, true_d)[1])
    print(f"  true d {true_d:.0f} nm: {gap:.4f} deg")

J_read = apparent_J(angle, ea, es, ef, d)
J_noise = abs(rho0 / G) * 2 * np.radians(noise_psi) / np.sin(
    2 * np.radians(psi0))
print(f"J read from exact data: {J_read:.4f} nm")
print(f"noise in Im J from Psi noise: {J_noise:.3f} nm")
print("film eps from absorbing-substrate formula: "
      f"{ef_from_absorbing_substrate(J_read, es):.2f}")
ea2 = 1.77
J_wet = apparent_J(angle, ea2, es, ef, d)
e_wet = ef_from_two_ambients(J_read, J_wet, ea, ea2)
print(f"film eps from air and liquid (eps {ea2}): {e_wet:.3f}")
print(f"absorbing film, true eps {lossy:.1f}, d {d} nm; exact twins:")
for t, e in family:
    print(f"  d {t:.2f} nm, eps {e:.3f}")
print(f"singular-value ratio on halving d: lossless {lossless_drop:.3f}, "
      f"absorbing {absorbing_drop:.3f}")

# ---- sizes of neglected effects, rough inputs
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
density, mass = 1e25, 0.2 * const.m_e            # 1e19 per cm^3
drude = -density * const.e**2 / (const.epsilon_0 * mass * omega**2)
mix = ((ef + ea) + np.sqrt((ef + ea)**2 + 32 * ef * ea)) / 8
film = (ef, ef, d)
effects = {
    "native oxide 1 nm, eps 2.1": (angle, es, [film, (2.1, 2.1, 1.0)]),
    "roughness 1 nm, half void": (angle, es, [(mix, mix, 1.0),
                                             (ef, ef, d - 0.5)]),
    "film Im eps 0.05": (angle, es, [(ef + .05j, ef + .05j, d)]),
    "normal eps +0.1": (angle, es, [(ef, ef + 0.1, d)]),
    "carriers 1e19 cm^-3": (angle, es, [(ef + drude, ef + drude, d)]),
    "substrate +10 K, eps +0.03": (angle, es + 0.03, [film]),
    "angle +0.02 deg": (angle + np.radians(0.02), es, [film]),
}
print("neglected effect: shift of Delta, Psi (deg)")
for name, (a, sub, layers) in effects.items():
    p_new, d_new = psi_delta(rho_stack(a, ea, sub, layers))
    print(f"  {name}: {d_new - delta:+.4f}, {p_new - psi:+.4f}")
print(f"free-carrier change of film eps: {drude:.4f}")
confinement = (const.hbar * np.pi / (d * 1e-9))**2 / (2 * mass) / const.e
photon = const.h * const.c / (wavelength * 1e-9) / const.e
print(f"hard-wall confinement energy, mass 0.2 m_e: {confinement:.3f} eV")
print(f"photon energy: {photon:.3f} eV")
print("verified")
```

Printed output:

```
wavelength 633 nm, angle 70 deg
eps: ambient 1.0, film 3.6, substrate 15.00+0.15j; d = 2.0 nm
J = -16.4667-0.2167j nm
G = 9.5822e-06+1.3665e-03j 1/nm
bare:  rho0 = -0.18545-0.00256j
bare:  Psi 10.5071 deg, Delta 179.2076 deg
exact: Psi 10.5596 deg, Delta 172.2762 deg
first order: Psi 10.5919 deg, Delta 172.2957 deg
Delta change, exact: -6.931 deg
largest relative error of slope formula: 2.0e-09
first-order lower bound on d (real es): 1.9950 nm
least sensitive film eps sqrt(ea*es): 3.873
assumed film eps -> d fitted to Delta, Psi misfit:
  eps 2.500: d 2.1973 nm, misfit +0.0088 deg
  eps 3.000: d 2.0592 nm, misfit +0.0049 deg
  eps 3.600: d 2.0000 nm, misfit +0.0000 deg
  eps 4.167: d 1.9992 nm, misfit -0.0049 deg
  eps 5.000: d 2.0562 nm, misfit -0.0129 deg
  eps 6.000: d 2.1915 nm, misfit -0.0242 deg
chosen Psi noise: 0.02 deg
Psi gap between refitted eps 2.5 and 6.0:
  true d 1 nm: 0.0097 deg
  true d 2 nm: 0.0330 deg
  true d 5 nm: 0.1850 deg
  true d 10 nm: 0.7123 deg
J read from exact data: -16.4527-0.6452j nm
noise in Im J from Psi noise: 0.264 nm
film eps from absorbing-substrate formula: 11.17
film eps from air and liquid (eps 1.77): 3.599-0.061j
absorbing film, true eps 6.0+2.0j, d 2.0 nm; exact twins:
  d 1.90 nm, eps 5.483+2.232j
  d 2.10 nm, eps 6.486+1.832j
singular-value ratio on halving d: lossless 2.000, absorbing 1.000
neglected effect: shift of Delta, Psi (deg)
  native oxide 1 nm, eps 2.1: -2.8172, +0.0503
  roughness 1 nm, half void: -1.0302, +0.0230
  film Im eps 0.05: +0.0011, -0.0012
  normal eps +0.1: -0.0942, +0.0015
  carriers 1e19 cm^-3: +0.0025, +0.0001
  substrate +10 K, eps +0.03: +0.0145, +0.0282
  angle +0.02 deg: -0.0263, -0.0323
free-carrier change of film eps: -0.0180
hard-wall confinement energy, mass 0.2 m_e: 0.470 eV
photon energy: 1.959 eV
verified
```
